**Peach-Koehler force in a checkerboard array of screw dislocations**

The program tests that the force on each core of a checkerboard array of screws $\pm b$, with spacings $a$ and $h$, is that of the cell-averaged stress alone. The antiplane moduli are $c_{44}$, $c_{45}$, $c_{55}$, with $K=\sqrt{c_{44}c_{55}-c_{45}^2}$. It asserts that forces found by finite differences of a reciprocal-space elastic energy agree with the stress formulas, for symmetric and shifted arrays and for tilted and untilted cells. It also asserts the displacement jumps of 0 and $\pm b/2$ by quadrature, the stress gradients by direct lattice sums, and the window-dependent constant by explicit summation. For a 144-atom silicon cell with rough typical constants, the force vanishes when the second cell vector is tilted by 0.192 nm. Without the tilt a false stress $\sigma_{yz}$ of 6.2 GPa and an extra energy of 5.7 eV per cell appear. The output also sizes a 0.1 nm core shift, the strain between cores, and the splitting into partials, which at about 4 nm exceeds the core spacing.

## Numerical verification

```python
"""
Result under test: in a checkerboard array of straight screw dislocations
(+b and -b alternating at (m*a, n*h), lines along z) the Peach-Koehler force
on each core equals that of the cell-averaged stress alone, so it vanishes when
the two-core supercell A1=(2a,0), A2=(a,h) has a z-offset of b/2 on A2.
Symbols: C = [[c55,c45],[c45,c44]] antiplane moduli (GPa), K = sqrt(det C),
w = x + p*y with c55 + 2*c45*p + c44*p**2 = 0, Im p > 0.
Stress of one core: s_yz = b*K/(2 pi) Re(1/w), s_xz = -b*K/(2 pi) Re(p/w).
Lengths in nm, stresses in GPa, force per length in GPa nm = N/m.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad

pi = np.pi
# ---------- inputs: silicon, rough typical values ----------
a0 = 0.543
C11, C12, C44 = 166.0, 64.0, 80.0
fault_energy = 0.05      # J/m^2, rough
poisson = 0.22           # rough
b = a0 / np.sqrt(2)
a = 3 * a0 * np.sqrt(6) / 2
h = 2 * a0 * np.sqrt(3)
area = 2 * a * h
eV_per_nm = 1e-18 / constants.e   # one GPa nm^2 expressed in eV/nm

# ---------- rotate the cubic stiffness to x=[11-2], y=[111], z=[1-10] ----------
I = np.eye(3)
stiff = (C12 * np.einsum('ij,kl->ijkl', I, I)
         + C44 * (np.einsum('ik,jl->ijkl', I, I) + np.einsum('il,jk->ijkl', I, I)))
for i in range(3):
    stiff[i, i, i, i] += C11 - C12 - 2 * C44
Q = np.array([[1, 1, -2] / np.sqrt(6), [1, 1, 1] / np.sqrt(3),
              [1, -1, 0] / np.sqrt(2)])
assert np.allclose(Q @ Q.T, I) and np.linalg.det(Q) > 0
rot = np.einsum('ai,bj,ck,dl,ijkl->abcd', Q, Q, Q, Q, stiff)
for i in (0, 1):         # antiplane shear must not couple to in-plane strain
    for (k, l) in ((0, 0), (1, 1), (0, 1), (2, 2)):
        assert abs(rot[i, 2, k, l]) < 1e-9
C = np.array([[rot[0, 2, 0, 2], rot[0, 2, 1, 2]],
              [rot[1, 2, 0, 2], rot[1, 2, 1, 2]]])


def anti_plane(Cm):
    c55, c45, c44 = Cm[0, 0], Cm[0, 1], Cm[1, 1]
    Kc = np.sqrt(c44 * c55 - c45**2)
    return Kc, (-c45 + 1j * Kc) / c44


K, p = anti_plane(C)
assert abs(K - np.sqrt(C44 * (C11 - C12) / 2)) < 1e-9
pref = b * K / (2 * pi)

# single-core stress formula against C times finite-difference strain
x0, y0, e = 0.7, 0.4, 1e-5
u = lambda x, y: b / (2 * pi) * np.angle(x + p * y)
grad_u = np.array([u(x0 + e, y0) - u(x0 - e, y0),
                   u(x0, y0 + e) - u(x0, y0 - e)]) / (2 * e)
w0 = x0 + p * y0
assert np.allclose(C @ grad_u, [-pref * (p / w0).real, pref * (1 / w0).real],
                   atol=1e-6)


# ---------- elastic energy per length from reciprocal space ----------
def energy(d, cell, Cm, jumps=None, smear=0.12, nmax=60):
    """+b at origin, -b at d; jumps = z-offsets of the cell vectors.
    jumps=None means that the cell-averaged stress is held at zero."""
    Kc = np.sqrt(np.linalg.det(Cm))
    A = abs(np.linalg.det(cell))
    n = np.arange(-nmax, nmax + 1)
    n1, n2 = np.meshgrid(n, n)
    idx = np.stack([n1.ravel(), n2.ravel()])
    idx = idx[:, (idx != 0).any(axis=0)]
    k = 2 * pi * np.linalg.inv(cell) @ idx
    kCk = np.einsum('in,ij,jn->n', k, Cm, k)
    density2 = (2 - 2 * np.cos(d @ k)) / A**2 * np.exp(-smear**2 * kCk / Kc)
    E = 0.5 * A * Kc**2 * b**2 * np.sum(density2 / kCk)
    if jumps is not None:
        total = np.linalg.solve(cell, jumps)
        plastic = b / A * np.array([d[1], -d[0]])
        E += 0.5 * A * (total - plastic) @ Cm @ (total - plastic)
    return E


def force_fd(d, cell, Cm, jumps=None, step=1e-3):
    d = np.array(d, float)
    return np.array([-(energy(d + s, cell, Cm, jumps)
                       - energy(d - s, cell, Cm, jumps)) / (2 * step)
                     for s in step * np.eye(2)])


cell = np.array([[2 * a, 0.0], [a, h]])
tilted, untilted = np.array([0, -b / 2]), np.zeros(2)


def periodic_stress_at_minus(dx):
    """(s_xz, s_yz) at the -b core at (dx,0), cell average zero, self excluded."""
    n = np.arange(-30, 31)
    R = np.sum(pi / (2 * a) / np.tan(pi * (dx - n * (a + p * h)) / (2 * a)))
    return pref * np.array([-(p * R).real, R.real])


def pk_minus(s):
    return np.array([-b * s[1], b * s[0]])


# symmetric array: no force with the tilt, uniform-stress force without it
F_tilted = force_fd([a, 0], cell, C, tilted)
F_untilted = force_fd([a, 0], cell, C, untilted)
false_stress = C @ np.array([0, b / (2 * h)])
assert np.allclose(F_tilted, 0, atol=1e-6)
assert np.allclose(F_untilted, pk_minus(false_stress), atol=1e-5)
# unsymmetric array: the same machinery must give the nonzero force
for dx in (1.3 * a, 0.8 * a, a + 0.1):
    s_per = periodic_stress_at_minus(dx)
    s_mean = C @ np.array([0, b * (dx - a) / area])
    assert np.allclose(force_fd([dx, 0], cell, C), pk_minus(s_per), atol=1e-4)
    assert np.allclose(force_fd([dx, 0], cell, C, tilted),
                       pk_minus(s_per + s_mean), atol=1e-4)
assert abs(force_fd([1.3 * a, 0], cell, C)[0]) > 0.01
# other half-lattice-vector arrays: like-signed columns, and an oblique cell
columns = np.array([[2 * a, 0.0], [0.0, h]])
assert np.allclose(force_fd([a, 0], columns, C), 0, atol=1e-6)
oblique = np.array([[3.9, 0.3], [1.1, 3.4]])
C_other = np.array([[70.0, 12.0], [12.0, 45.0]])
assert np.allclose(force_fd(oblique.sum(0) / 2, oblique, C_other), 0, atol=1e-6)
assert np.abs(force_fd(0.4 * oblique.sum(0), oblique, C_other)).max() > 0.01


# ---------- explicit zero-average field and the displacement jumps ----------
def field(w):
    n = np.arange(-30, 31)
    return np.sum((-1.0)**n * pi / a / np.sin(pi * (w - n * p * h) / a))


def jump(start, vector):
    dw = vector[0] + p * vector[1]
    w_start = start[0] + p * start[1]
    return quad(lambda t: b / (2 * pi) * (field(w_start + t * dw) * dw).imag,
                0, 1, epsabs=1e-10, limit=200)[0]


jump_A1 = jump((0.1, h / 2), cell[0])
jump_right = jump((0.0, -h / 2), cell[1])     # passes right of the + core
jump_left = jump((-a, -h / 2), cell[1])       # passes left of the + core
assert abs(jump_A1) < 1e-8
assert abs(jump_right - b / 2) < 1e-8 and abs(jump_left + b / 2) < 1e-8


# ---------- stress gradient left at a core by all the others ----------
def gradient(a_, h_, p_, checker):
    n = np.arange(1, 31)
    X = pi * n * p_ * h_ / a_
    sign = (-1.0)**n if checker else np.ones(30)
    return (pi / a_)**2 * (1 / 6 - 2 * np.sum(sign * np.cos(X) / np.sin(X)**2))


m, n = np.meshgrid(np.arange(-400, 401), np.arange(-400, 401))
W = m * a + p * n * h
W[400, 400] = 1.0
window = np.exp(-(m**2 + n**2) / 100.0**2)
window[400, 400] = 0.0
grads = {}
for name, checker in (("checkerboard", True), ("columns", False)):
    sign = (-1.0)**(np.abs(m + n) if checker else np.abs(m))
    direct = -np.sum(sign * window / W**2)
    grads[name] = gradient(a, h, p, checker)
    assert abs(direct - grads[name]) < 1e-3
assert abs(gradient(1.0, 1.0, 1j, True)) < 1e-10
assert abs(gradient(1.0, 1.0, 1j, False)) > 0.1


# ---------- summing whole +/- cells inside a finite window ----------
def window_sum(M, N):
    mm, nn = np.meshgrid(np.arange(-M, M + 1), np.arange(-N, N + 1))
    plus = (mm + nn) % 2 == 0
    w_plus = (mm * a + p * nn * h)[plus]
    w_minus = w_plus + a
    w_plus = w_plus[np.abs(w_plus) > 1e-9]
    return pref * (np.sum(-1 / w_plus) + np.sum(1 / w_minus)).real


def window_formula(M, N):
    Wd, H = M * a, (N + 0.5) * h
    return pref / h * ((np.log(Wd + p * H) - np.log(Wd - p * H)) / p).real


windows = {}
for label, M, N in (("equal", 400, 400), ("tall", 150, 900), ("flat", 900, 150)):
    windows[label] = window_sum(M, N)
    # edge position is uncertain by one spacing, hence a few parts in M or N
    assert abs(windows[label] / window_formula(M, N) - 1) < 0.02


# ---------- twofold axis of the diamond crystal through a mid-bond point ----------
def is_atom(r):          # coordinates in units of a0/4
    fcc = lambda q: all(c % 2 == 0 for c in q) and sum(q) % 4 == 0
    return fcc(r) or fcc([c - 1 for c in r])


for i in range(-4, 5):
    for j in range(-4, 5):
        for k in range(-4, 5):
            assert is_atom([i, j, k]) == is_atom([1 - j, 1 - i, 1 - k])

# ---------- sizes for the example ----------
shift = 0.1
s_per = periodic_stress_at_minus(a + shift)
s_mean = C @ np.array([0, b * shift / area])
f_mid = field(a / 2 + 0j)
mid_strain = b / (2 * pi) * np.hypot(f_mid.imag, (p * f_mid).imag)
energy_gap = (energy(np.array([a, 0]), cell, C, untilted)
              - energy(np.array([a, 0]), cell, C, tilted))
assert abs(energy_gap - area * C[1, 1] * b**2 / (8 * h**2)) < 1e-8
b_partial = a0 / np.sqrt(6)
b_screw, b_edge = b_partial * np.cos(pi / 6), b_partial * np.sin(pi / 6)
split = K / (2 * pi * fault_energy) * (b_screw**2 - b_edge**2 / (1 - poisson))

print(f"lattice parameter a0 (input)            {a0:.3f} nm")
print(f"C11, C12, C44 (inputs)                  {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Burgers vector b                        {b:.4f} nm")
print(f"core spacing a along x                  {a:.4f} nm")
print(f"row spacing h along y                   {h:.4f} nm")
print(f"two-core cell area                      {area:.3f} nm^2")
print(f"atoms in cell of thickness b            {8 * area * b / a0**3:.1f}")
print(f"c44, c45, c55 (rotated)                 "
      f"{C[1, 1]:.2f}, {C[0, 1]:.2f}, {C[0, 0]:.2f} GPa")
print(f"K                                       {K:.2f} GPa")
print(f"p                                       {p.real:.4f} {p.imag:+.4f} i")
print(f"s_yz at + core from - core at (+a,0)    {pref / a:+.3f} GPa")
print(f"s_yz at + core from - core at (-a,0)    {-pref / a:+.3f} GPa")
print(f"displacement jump along A1              {abs(jump_A1):.6f} nm")
print(f"jump along A2, right of + core          {jump_right:+.4f} nm")
print(f"jump along A2, left of + core           {jump_left:+.4f} nm")
print(f"largest force component, tilted cell    {np.abs(F_tilted).max():.1e} N/m")
print(f"untilted cell: mean elastic shear       {b / (2 * h):.4f}")
print(f"untilted cell: s_yz                     {false_stress[1]:.3f} GPa")
print(f"untilted cell: s_xz                     {false_stress[0]:.3f} GPa")
print(f"untilted cell: F_x on - core            {F_untilted[0]:.3f} N/m")
print(f"untilted cell: F_y on - core            {F_untilted[1]:.3f} N/m")
print(f"untilted minus tilted energy            {energy_gap * eV_per_nm:.2f} eV/nm")
print(f"same, per cell of thickness b           {energy_gap * eV_per_nm * b:.2f} eV")
print(f"cell-by-cell sum, 400 x 400 window      {windows['equal']:.3f} GPa")
print(f"cell-by-cell sum, tall 150 x 900        {windows['tall']:.3f} GPa")
print(f"cell-by-cell sum, flat 900 x 150        {windows['flat']:.3f} GPa")
for name in grads:
    print(f"d s_yz/dx at core, {name:<12}         "
          f"{pref * grads[name].real:+.3f} GPa/nm")
print(f"relative sublattice shift (input)       {shift:.2f} nm")
print(f"  s_yz at - core, periodic part         {s_per[1]:+.4f} GPa")
print(f"  s_yz at - core, mean part             {s_mean[1]:+.4f} GPa")
print(f"  s_yz at - core, fixed tilted cell     {s_per[1] + s_mean[1]:+.4f} GPa")
print(f"  F_x on - core, fixed tilted cell      "
      f"{pk_minus(s_per + s_mean)[0]:+.4f} N/m")
print(f"shear strain midway between cores       {mid_strain:.4f}")
print(f"stacking-fault energy (rough input)     {fault_energy:.2f} J/m^2")
print(f"Poisson ratio (rough input)             {poisson:.2f}")
print(f"isolated glide-set splitting            {split:.2f} nm")
print(f"splitting / core spacing a              {split / a:.2f}")
print("verified")
```

Output:

```
lattice parameter a0 (input)            0.543 nm
C11, C12, C44 (inputs)                  166, 64, 80 GPa
Burgers vector b                        0.3840 nm
core spacing a along x                  1.9951 nm
row spacing h along y                   1.8810 nm
two-core cell area                      7.506 nm^2
atoms in cell of thickness b            144.0
c44, c45, c55 (rotated)                 60.67, -13.67, 70.33 GPa
K                                       63.87 GPa
p                                       0.2253 +1.0529 i
s_yz at + core from - core at (+a,0)    +1.956 GPa
s_yz at + core from - core at (-a,0)    -1.956 GPa
displacement jump along A1              0.000000 nm
jump along A2, right of + core          +0.1920 nm
jump along A2, left of + core           -0.1920 nm
largest force component, tilted cell    0.0e+00 N/m
untilted cell: mean elastic shear       0.1021
untilted cell: s_yz                     6.192 GPa
untilted cell: s_xz                     -1.395 GPa
untilted cell: F_x on - core            -2.377 N/m
untilted cell: F_y on - core            -0.536 N/m
untilted minus tilted energy            14.80 eV/nm
same, per cell of thickness b           5.68 eV
cell-by-cell sum, 400 x 400 window      3.075 GPa
cell-by-cell sum, tall 150 x 900        5.345 GPa
cell-by-cell sum, flat 900 x 150        0.648 GPa
d s_yz/dx at core, checkerboard         +0.292 GPa/nm
d s_yz/dx at core, columns              +2.970 GPa/nm
relative sublattice shift (input)       0.10 nm
  s_yz at - core, periodic part         -0.1750 GPa
  s_yz at - core, mean part             +0.3103 GPa
  s_yz at - core, fixed tilted cell     +0.1354 GPa
  F_x on - core, fixed tilted cell      -0.0520 N/m
shear strain midway between cores       0.0858
stacking-fault energy (rough input)     0.05 J/m^2
Poisson ratio (rough input)             0.22
isolated glide-set splitting            4.29 nm
splitting / core spacing a              2.15
verified
```
